# Why unbroken capacitors must count in a mean breakdown time

**Question**

I am learning how to analyse time-to-breakdown tests on high-k gate capacitors, and I made a practice data set whose answer I know. Breakdown times follow an exponential law with a mean of 1000 s. I took 20 capacitors and placed their lives at evenly spaced probabilities of that law,

\[
t_i=-(1000\ \mathrm{s})\,\ln\!\left(1-\frac{i-\tfrac12}{20}\right),\qquad i=1,\dots,20,
\]

so that no unlucky draw could spoil the exercise. Then I pretended that the test was switched off after 1000 s. Thirteen capacitors had broken by then, at

25.3, 78.0, 133.5, 192.4, 254.9, 321.6, 393.0, 470.0, 553.4, 644.4, 744.4, 855.7 and 980.8 s.

The other seven were still intact. I have no breakdown time for them, so I left them out and averaged the thirteen times. The result is 434 s, nowhere near 1000 s.

I thought that leaving out capacitors with no result would cost some precision but would not shift the average. Is my sample just too small? If not, what does the average of the failures measure when the test lasts one true mean lifetime, and what should I do with the seven survivors?

**Answer**

The sample size is not the problem. Leaving capacitors out is harmless when the choice has nothing to do with their lives. If seven had been picked by lot before the test, the remaining thirteen would still represent the whole population. Your seven were picked by the clock: they were left out because they lived longer than 1000 s. What remains is a collection of short lives.

You also do have a result for each survivor. You don't know when it would have broken, but you know that its life exceeds 1000 s.

**What the failures-only average measures**

Let \(\theta\) be the true mean life and \(\tau\) the test duration, fixed in advance. All capacitors start together, are identical and break independently. For the exponential law, the probability of surviving beyond time \(t\) and the probability density of the breakdown time are

\[
S(t)=e^{-t/\theta},\qquad f(t)=-\frac{dS}{dt}=\frac{1}{\theta}e^{-t/\theta}.
\]

Write \(x=\tau/\theta\). The expected failed fraction at the end of the test is \(F=1-e^{-x}\), and the expected surviving fraction is \(S(\tau)=e^{-x}\).

Among capacitors that fail during the test, the density of breakdown times is \(f(t)/F\) for \(0\le t\le\tau\). The division by \(F\) makes it integrate to one. Their mean life is therefore

\[
m_f=\frac1F\int_0^\tau t\,\frac{e^{-t/\theta}}{\theta}\,dt .
\]

Integrate by parts, using the fact that \(e^{-t/\theta}/\theta\) is the derivative of \(-e^{-t/\theta}\):

\[
\int_0^\tau t\,\frac{e^{-t/\theta}}{\theta}\,dt
=\Big[-t\,e^{-t/\theta}\Big]_0^\tau+\int_0^\tau e^{-t/\theta}\,dt
=-\tau e^{-x}+\theta\left(1-e^{-x}\right).
\]

Dividing by \(F=1-e^{-x}\) gives

\[
m_f=\theta-\tau\,\frac{e^{-x}}{1-e^{-x}}
=\theta-\frac{\tau}{e^{x}-1},
\]

where the last step multiplies numerator and denominator by \(e^x\). In units of the true mean,

\[
\frac{m_f}{\theta}=1-\frac{x}{e^x-1}.
\]

For a test lasting one true mean life, \(x=1\), and

\[
\frac{m_f}{\theta}=1-\frac1{e-1}=\frac{e-2}{e-1}\approx0.418 .
\]

So the failures alone average about 42 percent of the true mean, here 418 s. Your 434 s is close to this because your sample follows the law closely.

**Where the missing time went**

The exponential law has no memory. For a capacitor that has survived to \(\tau\), the probability of lasting a further time \(s\) is

\[
\frac{S(\tau+s)}{S(\tau)}=\frac{e^{-(\tau+s)/\theta}}{e^{-\tau/\theta}}=e^{-s/\theta}.
\]

This is the law of a fresh capacitor. A survivor therefore has a mean remaining life \(\theta\) and a mean full life \(\tau+\theta\), which is 2000 s in your test. The population mean is the weighted sum of the two groups:

\[
\theta=F\,m_f+S(\tau)\,(\tau+\theta).
\]

With your numbers,

\[
0.6321\times418.0\ \mathrm{s}+0.3679\times2000\ \mathrm{s}
=264.2\ \mathrm{s}+735.8\ \mathrm{s}=1000\ \mathrm{s}.
\]

The survivors are 37 percent of the capacitors but carry 74 percent of the mean.

**Would more capacitors help?**

No. Suppose that \(r\) of \(n\) capacitors fail, with \(r\ge1\). Since the capacitors are independent, the \(r\) failure times are independent draws from the density \(f(t)/F\). Their average has expectation \(m_f\) whatever \(r\) is, and therefore whatever \(n\) is. A larger batch reduces the scatter about 418 s and leaves the 418 s where it is. Simulated tests agree: 200,000 batches of 20 capacitors and 10,000 batches of 400 both gave a mean failures-only average of 418 s.

A longer test does help, because it changes \(x\). First take a short test. Expanding the exponential,

\[
\frac{x}{e^x-1}=\frac{1}{1+x/2+x^2/6+\cdots}
=1-\frac x2+\left(\frac14-\frac16\right)x^2+\cdots
=1-\frac x2+\frac{x^2}{12}+\cdots,
\]

so that

\[
m_f=\theta\left(\frac x2-\frac{x^2}{12}+\cdots\right)
=\frac\tau2\left(1-\frac x6+\cdots\right).
\]

To leading order the average is half the test duration. The density \(f\) hardly changes during a short test, so failures are spread almost evenly over it. Such an average tells you how long you waited and almost nothing about the capacitor.

For a long test, the relative shortfall is \(x/(e^x-1)\approx x\,e^{-x}\), which vanishes as \(x\) grows. The failures-only average is 69 percent of the true mean at \(x=2\) and 97 percent at \(x=5\). To bring the shortfall down to 5 percent of the true mean you need \(x=4.51\), when about 1.1 percent of the capacitors are still unbroken. For exponential lives, discarding survivors does little harm once there are hardly any to discard. If the capacitors differ from one another, a few long-lived survivors can matter more.

**Counting survivors as failures at the stop time**

A tempting repair is to enter 1000 s for each survivor and average all twenty values. This averages \(\min(T,\tau)\), where \(T\) is the breakdown time. The time a capacitor spends unbroken on test is built up from every instant \(t<\tau\) at which it is still alive, and the probability of being alive at \(t\) is \(S(t)\). Hence

\[
E[\min(T,\tau)]=\int_0^\tau S(t)\,dt
=\theta\left(1-e^{-x}\right)=\theta F .
\]

For \(x=1\) this is 632 s. It is still too low, because each survivor has been given less than its full life. But the result contains the cure: the mean time on test is too small by exactly the factor \(F\), the expected failed fraction. Dividing by the failed fraction restores \(\theta\).

**The estimate to use**

The likelihood leads to the same rule for a finite sample. A capacitor that fails at \(t_i\) contributes the density \(f(t_i)\). A survivor contributes the probability of what was observed, \(S(\tau)\). The product is

\[
L(\theta)=\left[\prod_{i=1}^{r}\frac1\theta e^{-t_i/\theta}\right]
\left[e^{-\tau/\theta}\right]^{n-r}
=\theta^{-r}e^{-A/\theta},
\qquad
A=\sum_{i=1}^{r}t_i+(n-r)\tau .
\]

Here \(A\) is the total time on test, summed over broken and unbroken capacitors. Taking the logarithm and differentiating,

\[
\ln L=-r\ln\theta-\frac A\theta,\qquad
\frac{d\ln L}{d\theta}=-\frac r\theta+\frac{A}{\theta^2}=\frac{A-r\theta}{\theta^2}.
\]

For \(r\ge1\) the derivative is positive when \(\theta<A/r\) and negative when \(\theta>A/r\). The maximum is therefore at

\[
\hat\theta=\frac Ar=\frac{\text{total time on test}}{\text{number of failures}} .
\]

The survivors add to the numerator but not to the denominator. They supplied hours of exposure and no failures. In a large sample \(A/n\) tends to \(\theta F\) and \(r/n\) tends to \(F\), so \(\hat\theta\) tends to \(\theta\).

For your data the thirteen failure times add up to 5647.4 s, and the seven survivors add \(7\times1000\ \mathrm{s}\). The three ways of averaging give

\[
\frac{5647.4\ \mathrm{s}}{13}=434\ \mathrm{s},\qquad
\frac{12647.4\ \mathrm{s}}{20}=632\ \mathrm{s},\qquad
\frac{12647.4\ \mathrm{s}}{13}=973\ \mathrm{s}.
\]

They are, in order, failures only, survivors entered as failures, and total time per failure. The last is not exactly 1000 s because failures come in whole numbers: the law expects \(20\times0.6321=12.64\) of them and your sample has 13.

If no capacitor fails, \(L=e^{-n\tau/\theta}\) keeps rising with \(\theta\) and has no maximum at a finite value. Such a test can support a lower limit on the mean life but gives no estimate of it.

**How good is the estimate?**

The estimate has a scatter and, in small samples, a bias. For the scatter, write

\[
\hat\theta-\theta=\frac{A-r\theta}{r}.
\]

The numerator is a sum of \(n\) independent contributions. A failure contributes \(t-\theta\) and a survivor contributes \(\tau\). The mean contribution is \(\theta F-\theta F=0\), so its variance is its mean square:

\[
\int_0^\tau (t-\theta)^2\,\frac{e^{-t/\theta}}\theta\,dt+\tau^2e^{-x}.
\]

The integrand is the derivative of \(-(t^2+\theta^2)e^{-t/\theta}\), as differentiation confirms. The variance per capacitor is then

\[
\theta^2-(\tau^2+\theta^2)e^{-x}+\tau^2e^{-x}=\theta^2(1-e^{-x})=\theta^2F .
\]

The numerator has standard deviation \(\theta\sqrt{nF}\), and in a large sample the denominator is close to \(nF\). The standard deviation of the estimate is therefore approximately

\[
\sigma_{\hat\theta}\approx\frac{\theta}{\sqrt{nF}} .
\]

In a large sample, the expected number of failures \(nF\), not the number of capacitors, sets the relative precision. For \(n=400\) the formula gives 63 s and the simulated batches give 64 s. For \(n=20\) it gives 281 s against a simulated 328 s, so the large-sample formula is somewhat optimistic there.

For the bias, separate the two parts of \(A/r\) and average them, given at least one failure:

\[
E[\hat\theta]=m_f+\tau\left(n\,E\!\left[\frac1r\right]-1\right).
\]

If \(1/r\) could be replaced by \(1/(nF)\), the right side would be \(m_f+\tau(1-F)/F=m_f+\tau/(e^x-1)=\theta\). But \(1/r\) is a convex function: a batch with few failures raises it more than a batch with many failures lowers it. Summing over the binomial distribution of \(r\) gives an expectation of 1052 s for \(n=20\) and 1002 s for \(n=400\). This bias of 5 percent of the true mean is small beside the scatter, and it fades as the batch grows. The failures-only shortfall of 58 percent does not.

**What it does to voltage acceleration**

Gate stacks are tested above their operating voltage, and the lives are extrapolated downwards. Suppose that the true mean follows the power law \(\theta\propto V^{-40}\), your 1000 s belongs to 2.2 V, and a second batch is stressed at 2.1 V. Its true mean is

\[
1000\ \mathrm{s}\times\left(\frac{2.2}{2.1}\right)^{40}\approx6430\ \mathrm{s}.
\]

Keep the test duration at 1000 s for both. At 2.1 V about 14 percent of the capacitors fail, and their mean life is 487 s, already close to half the test duration. The exponent inferred from failures alone is

\[
\frac{\ln(487.0/418.0)}{\ln(2.2/2.1)}\approx3.3
\]

instead of 40. A sixfold change in life has almost vanished, because both averages mainly report the common test duration. In the large-sample limit, total time per failure recovers the exponent 40, provided that the lives are exponential at both voltages. If they instead follow the Weibull law with slope 1.5 considered below, it gives about 58, and an extrapolation to lower voltage would be far too optimistic. Even with exponential lives, 20 capacitors per voltage are too few for this purpose. Only about 2.9 break at 2.1 V, and the scatter formula above gives the exponent a standard deviation of about \(\sqrt{1/2.9+1/12.6}\,/\ln(2.2/2.1)\approx14\). About one such batch in 22 has no failure at all at the lower voltage.

**How this compares with a real gate stack**

Your numbers could stand for 3 nm of HfO\(_2\) on 1 nm of SiO\(_2\), with 2.2 V across the two layers at 398 K. With rough relative permittivities of 20 and 3.9, and no trapped charge, the displacement is the same in both layers. The field in the HfO\(_2\) is then

\[
\frac{2.2\ \mathrm{V}}{3.0\ \mathrm{nm}+1.0\ \mathrm{nm}\times20/3.9}\approx0.27\ \mathrm{V/nm}=2.7\ \mathrm{MV/cm},
\]

and the field in the SiO\(_2\) is larger by the factor \(20/3.9\), which gives 13.9 MV/cm. These are fields for an accelerated test, not for normal operation. The voltage exponent of 40 and the mean of 1000 s are likewise rough values for such a test.

The assumption to distrust first is the exponential law. Breakdown times of thin dielectrics are commonly described by a Weibull law, \(S(t)=\exp[-(t/\eta)^\beta]\), with scale \(\eta\) and slope \(\beta\); the exponential law is \(\beta=1\). Holding the true mean and the test duration at 1000 s, the large-sample values are:

| Slope \(\beta\) | Failures only | Total time per failure |
|---|---|---|
| 1.0 | 418 s | 1000 s |
| 1.2 | 471 s | 1124 s |
| 1.5 | 536 s | 1272 s |

So 42 percent is not a universal figure, and \(A/r\) is itself 27 percent too high at \(\beta=1.5\). The reason is wear-out. The ratio \(r/A\) measures the failure rate averaged over the time spent on test. For \(\beta>1\) the rate rises with age, and a test stopped early misses the ages at which it is high. For \(\beta<1\) the rate falls with age and the error has the opposite sign: at \(\beta=0.8\), total time per failure tends to about 850 s.

The remedy is to change the law and keep the survivors. Use the Weibull density for each failure and \(\exp[-(\tau/\eta)^\beta]\) for each survivor, and maximise the product over \(\beta\) and \(\eta\). Applied to 40,000 simulated lives with slope 1.5 and mean 1000 s, stopped at 1000 s, this gave a slope of 1.50 and a mean of 994 s. Do not expect such precision from a small batch: with 20 capacitors and the same true slope, about two thirds of the fitted slopes fall between 1.2 and 2.1.

Differences between capacitors act the other way. Suppose that each capacitor's life is exponential, but with its own mean. A 1 percent spread in effective stress voltage, with the exponent of 40 and the population mean held at 1000 s, then lowers total time per failure from 1000 s to 917 s. The weaker capacitors tend to break first, so the failure rate of those remaining falls with time.

Errors in the stress conditions change the true mean itself. An extra 10 mV shortens it by about 17 percent. An extra 1 K shortens it by about 5 percent, for a rough activation energy of 0.7 eV. No treatment of survivors can correct for these.

**When survivors may be entered this way**

The factor \(S(\tau)\) says that the capacitor lived beyond \(\tau\) and nothing more. That is right when the stop time was fixed beforehand. It also works for capacitors withdrawn at different times \(c_j\) for unrelated reasons, such as a tester needed elsewhere. Each then contributes \(e^{-c_j/\theta}\), and \(c_j\) takes the place of \(\tau\) in the sum \(A\).

It is wrong if you remove capacitors because their leakage is rising and they look about to break. Their remaining lives are then shorter than those of ordinary survivors of the same age, and treating them as ordinary makes the estimated life too long. To estimate the breakdown life, leave them on test. You can instead define the leakage threshold as the failure for every capacitor and record the time at which it is crossed, but the result is then a mean time to that threshold, not to breakdown.

For your data, then, report 13 failures in 12,647 s of total test time, which gives a mean life of about 970 s, with a standard error of roughly 300 s. With so few failures the uncertainty is lopsided: the values of \(\theta\) at which \(\ln L\) has fallen by 0.5 from its maximum are about 750 s and 1300 s, and a fall of 1.92, for a 95 percent interval, gives about 590 s and 1770 s. These figures assume exponential lives. The numerical output below gives the values to more digits.

## Calculated quantities

```
True mean life: 1000 s; test duration: 1000 s
Capacitors: 20; stress: 2.2 V; temperature: 398 K
HfO2: 3.0 nm, permittivity 20.0
SiO2: 1.0 nm, permittivity 3.9
Field in HfO2: 2.7 MV/cm; in SiO2: 13.9 MV/cm
POPULATION
Failed fraction: 0.6321; surviving fraction: 0.3679
Mean life of failures: 418.0 s
Failures-only mean / true mean: 0.4180
Mean full life of survivors: 2000.0 s
Failures' share of true mean: 264.2 s
Survivors' share of true mean: 735.8 s
Survivors counted as failed at stop: 632.1 s
Total time per failure, large sample: 1000.0 s
TEST DURATION / TRUE MEAN -> FAILURES-ONLY MEAN / TRUE MEAN
  0.1 -> 0.0492
  0.5 -> 0.2293
  1.0 -> 0.4180
  2.0 -> 0.6870
  5.0 -> 0.9661
Duration for 5 percent error: 4.51 true means
Still unbroken then: 1.10 percent
IDEALISED SAMPLE
Failure times (s): 25.3 78.0 133.5 192.4 254.9 321.6 393.0
  continued (s): 470.0 553.4 644.4 744.4 855.7 980.8
Failures: 13; survivors: 7
Sum of failure times: 5647.4 s
Survivors' time on test: 7000.0 s
Total time on test: 12647.4 s
Failures-only average: 434.4 s
Survivors counted as failed: 632.4 s
Total time per failure: 972.9 s
RANDOM SAMPLES
Failures-only mean, n=20: 418 s
Failures-only mean, n=400: 418 s
Expected total time per failure, n=20: 1052 s
Expected total time per failure, n=400: 1002 s
Its simulated scatter, n=20: 328 s
Large-sample scatter formula, n=20: 281 s
Its simulated scatter, n=400: 64 s
Large-sample scatter formula, n=400: 63 s
SECOND STRESS VOLTAGE
True mean at 2.1 V: 6429 s
Failures-only mean there: 487.0 s
Failed fraction there: 0.1441
Voltage exponent, true: 40.0
Voltage exponent, failures only: 3.28
Voltage exponent, total time per failure: 40.00
NEGLECTED EFFECTS
Slope 1.2: failures only 471 s, total/r 1124 s
Slope 1.5: failures only 536 s, total/r 1272 s
Weibull fit with survivors: slope 1.50, mean 994 s
Voltage spread 1 percent: failures only 398 s, total/r 917 s
Voltage +10 mV: true mean changes -16.6 percent
Activation energy: 0.7 eV; temperature +1 K:
  true mean changes -5.0 percent
```
